Working notes: when does a chimney open in an NH₄Cl–water mush?

PROBLEM

I cool a model NH₄Cl–water mush from below. Salt crystals stand still, and the liquid between them can move. The z axis points up, toward warmer liquid. The isotherms stay level and climb at U = 0.01 mm/s, with a uniform gradient G = ∂T/∂z = 0.5 K/mm.

I call water the solute and write Cₗ for its mass fraction in the liquid. At the height I watch, the clock starts at Cₗ = C₀ = 0.74 and liquid volume fraction gₗ = g₀ = 0.8.

Assumed model parameters:
• solidification shrinkage β = (ρₛ − ρₗ)/ρₛ = 0.3, with both densities constant in the mass balances;
• partition coefficient k = 0, so the crystals hold no water;
• straight liquidus T = T₀ − m(Cₗ − C₀), with m = 500 K per unit mass fraction and T₀ the temperature at the start.

I compare three vertical liquid velocities w, each held constant:
A. the flow that just feeds shrinkage in a purely vertical, steadily climbing mush;
B. w = 0;
C. a plume rising at w = 0.11 mm/s.

In B and C, level flow along the isotherms carries whatever liquid the mass balance requires into or out of the column.

(a) Derive the law linking gₗ to Cₗ, and the velocity at which crystals begin to dissolve during cooling.
(b) Find gₗ in each case after local cooling by 10 K.
(c) Find when column C is free of crystals.

SOLUTION

(a) The redistribution law

I take a volume element that is small compared with the mush but holds many crystals. My premises are: no pores, so gₛ = 1 − gₗ; stationary solid; liquid uniform within the element and on the liquidus; no diffusion in the solid; and no solute crossing the element's boundary except with the flow. The vector v is the mean velocity of the liquid in the gaps, so the mass flux is ρₗgₗv.

Mass balance:

ρₛ ∂gₛ/∂t + ρₗ ∂gₗ/∂t + ρₗ ∇·(gₗv) = 0

Solute balance, with new solid forming at composition kCₗ:

ρₛkCₗ ∂gₛ/∂t + ρₗ ∂(gₗCₗ)/∂t + ρₗ ∇·(gₗCₗv) = 0

I multiply the first line by Cₗ and subtract it from the second. The divergence of gₗv drops out:

−ρₛ(1 − k)Cₗ ∂gₛ/∂t + ρₗgₗ(∂Cₗ/∂t + v·∇Cₗ) = 0

Now ∂gₛ/∂t = −∂gₗ/∂t and ρₗ/ρₛ = 1 − β, so

∂gₗ/∂t = −[(1 − β)/(1 − k)] (gₗ/Cₗ)(∂Cₗ/∂t + v·∇Cₗ)

On the liquidus Cₗ depends on T alone, hence ∇Cₗ/(∂Cₗ/∂t) = ∇T/(∂T/∂t). Dividing by ∂Cₗ/∂t gives the Flemings–Nereo equation at a fixed place:

dgₗ/dCₗ = −[(1 − β)/(1 − k)] [1 + v·∇T/(∂T/∂t)] gₗ/Cₗ

One caution for myself: with k ≠ 0, dissolving solid gives back the composition at which it froze, which need not be the current kCₗ. The derivation then covers growing solid. With k = 0 the crystals have one composition, and the same equation covers growth and dissolution.

For level isotherms climbing at U, ∂T/∂t = −UG and v·∇T = wG. I call the second bracket B:

B = 1 − w/U

Cooling raises Cₗ here. If B > 0, gₗ falls and crystals grow. If B < 0, gₗ rises and crystals dissolve although the place is getting colder. The threshold is w = U = 0.01 mm/s, upward.

The reason is visible if I ride with the liquid. Its temperature changes at the rate −UG + wG = (w − U)G. Liquid that outruns the isotherms warms up, so staying on the liquidus requires its water fraction to fall. With k = 0, dissolving salt does that.

For constant w the equation integrates to

gₗ = g₀(Cₗ/C₀)^(−p), p = (1 − β)B/(1 − k)

Velocity in case A. When the flow is vertical and the whole pattern climbs at U, ∂/∂t = −U ∂/∂z. The mass balance becomes

∂/∂z[(ρₛ − ρₗ)U gₗ + ρₗgₗw] = 0

I let the mush rest on a fully solid base of density ρₛ, through which no liquid passes. The bracket is zero there and therefore at every height:

w = −βU/(1 − β) = −0.00429 mm/s

The minus sign means downward, toward the solid. Then B = 1/(1 − β) and p = 1/(1 − k), which is the Scheil equation. In case B, with w = 0, the factor 1 − β survives, so liquid at rest vertically does not give Scheil when β ≠ 0.

(b) After cooling by 10 K

Cₗ = C₀ + ΔT/m = 0.74 + (10 K)/(500 K) = 0.760

Cₗ/C₀ = 1.027

Case A: B = 1.43, p = 1.00, gₗ = 0.779
Case B: B = 1.00, p = 0.700, gₗ = 0.785
Case C: B = 1 − (0.11 mm/s)/(0.01 mm/s) = −10.0, p = −7.00, gₗ = 0.964

From the common start at 0.8, the liquid fraction has fallen in A and B and risen in C. It fell further in A than in B. Same place, same cooling; the sign of B decides between freezing and dissolving.

(c) Clearing time of the plume column

The local cooling rate is

UG = (0.01 mm/s)(0.5 K/mm) = 0.00500 K/s

so the water fraction of the liquid rises at UG/m = 1.00 × 10⁻⁵ s⁻¹. At the start the liquid fraction grows at

∂gₗ/∂t = −p(g₀/C₀)(UG/m) = 7.57 × 10⁻⁵ s⁻¹

The last crystal goes when gₗ = 1. Setting this in the integrated law gives

Cₗ* = C₀g₀^(1/p) = 0.764

The local temperature has then dropped by

m(Cₗ* − C₀) = 12.0 K

and the time is

t* = m(Cₗ* − C₀)/(UG) = (12.0 K)/(0.00500 K/s) = 2400 s

Meanwhile the isotherms have climbed Ut* = 24.0 mm. I stop the calculation here, since with gₗ = 1 there is no solid left to dissolve.

RESULT

In this model a crystal-free chimney opens at the watched height after 2400 s, provided the plume keeps its speed and the liquid stays on the assumed liquidus until then. The condition for dissolution is w > U: the liquid must rise faster than the isotherms.